# Charge leak onto Li+ in frozen-density embedding and the NDSD switch: test program

```python
# Frozen-density embedding near a 1s^2 cation B (Li+, LDA), Hartree atomic units.
# Symbols: rho = frozen density of B, vks = its KS potential, Z = nuclear charge,
# s = |grad rho|/(2 k rho^(4/3)), k = (3 pi^2)^(1/3), cusp kappa = -rho'(0)/(2 rho(0)),
# residue of v = lim r v(r), vW = |grad rho|^2/(8 rho^2) - lap rho/(4 rho).
# Tested: exact nonadditive kinetic residue = Z - kappa_A (symbolically); vW = e1s - vks; Thomas-Fermi
# residue 0; GGA residue 0.3 Z F'(s0)/s0 (both for dTs/drho at the density of B); dE/dN_A at N_A -> 0 equals e2s (exact Ts) or the
# lowest level of -lap/2 + vks + v_t (TF and NDSD); NDSD (v_TF + f vW) cancels -Z/r and
# raises that level, but neither it nor any switch 0 <= f <= 1 reaches e2s.
import numpy as np, sympy as sp
from scipy.linalg import solve_banded, eigh
from scipy.integrate import cumulative_trapezoid as cumtrap
from scipy.special import expit
from scipy.constants import physical_constants
from pyscf import gto, dft, scf
from pyscf.dft import libxc
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi; Z = 3.0; k = (3*pi**2)**(1/3); cTF = 0.3*k**2; XC = 'LDA_X,LDA_C_PW'
SMIN, SMAX, RHOMIN, STEEP = 0.3, 0.9, 0.7, 500.0
def out(label, val, unit, nd=4): print(f"{label} = {val:.{nd}f} {unit}")

# ---- symbolic checks
R, z, b, a = sp.symbols('R z b a', positive=True); kap = sp.symbols('kappa', real=True)
lap = lambda g: sp.diff(R**2*sp.diff(g, R), R)/R**2
rh = 2*z**3/sp.pi*sp.exp(-2*z*R)
assert sp.simplify(sp.diff(rh, R)**2/(8*rh**2) - lap(rh)/(4*rh) - (z/R - z**2/2)) == 0
s_sym = (-sp.diff(rh, R)/(2*(3*sp.pi**2)**sp.Rational(1, 3)*rh**sp.Rational(4, 3))).subs(R, 0)
s_hyd = float(s_sym.subs(z, 1))
assert all(abs(float(s_sym.subs(z, q)) - (6*pi)**(-1/3)) < 1e-12 for q in (1, 3, 10))
root = (1 + (b - kap)*R)*sp.exp(-b*R)
assert sp.simplify(sp.limit(sp.simplify(R*(lap(root)/(2*root) + z/R)), R, 0) - (z - kap)) == 0
rA = a*root**2; rB = rh + 2*z**3/(8*sp.pi)*(1 - z*R/2)**2*sp.exp(-z*R) - rA
assert sp.simplify((-sp.diff(rB, R)/(2*rB) - z - rA/rB*(z - kap)).subs(R, 0)) == 0
vtf_lib = libxc.eval_xc('LDA_K_TF', np.array([2*Z**3/pi]), spin=0, deriv=1)[1][0][0]
assert abs(vtf_lib/Z**2 - 0.5*(6*pi)**(2/3)) < 1e-10

# ---- radial solver, r = exp(x), u = sqrt(r) y
h = 1e-3; r = np.exp(np.arange(np.log(1e-6), np.log(40.0), h))
dx = lambda g: np.gradient(g, h, edge_order=2)
integ = lambda g: h*np.sum(4*pi*r**3*g)
def level(V, sigma, decay):
    off = -0.5/h**2; d = 1/h**2 + (np.cosh(h/2) - 1)/h**2 + r**2*V
    c0 = -r[0]*V[0]
    d[0] += off*np.exp(-h/2)*(1 - c0*r[0]*np.exp(-h))/(1 - c0*r[0])
    y = np.sqrt(r)*np.exp(-decay*r); ab = np.full((3, r.size), off)
    for n in (25, 4):
        ab[1] = d - sigma*r**2
        for _ in range(n):
            y = solve_banded((1, 1), ab, r**2*y); y /= np.sqrt(h*np.sum(y*y*r*r))
        E = h*(np.sum(d*y*y) + 2*off*np.sum(y[1:]*y[:-1])); sigma = E - 1e-4
    phi = np.sign(y[0])*y/np.sqrt(4*pi*r)
    big = y[np.abs(y) > 1e-6*np.abs(y).max()]
    return E, phi, int(np.sum(big[1:]*big[:-1] < 0))
def hartree(n):
    o = cumtrap(4*pi*r**2*n, dx=h, initial=0)
    return cumtrap(4*pi*r**3*n, dx=h, initial=0)/r + o[-1] - o
lda = lambda n: libxc.eval_xc(XC, n, spin=0, deriv=1)
def weiz(n):
    L = np.log(n + 1e-300); Lx = dx(L)
    return np.where(r < 6, -(Lx**2/8 + (dx(Lx) + Lx)/4)/r**2, 0.0)
near = (r > 1e-3) & (r < 1e-2)
at0 = lambda g: np.polyfit(r[near]/1e-2, g[near], 3)[-1]
cusp = lambda n: at0(-dx(np.log(n + 1e-300))/(2*r))
def cross(g, lo, hi):
    i = np.where((r[:-1] > lo) & (r[:-1] < hi) & (g[:-1]*g[1:] < 0))[0][0]
    return r[i] - g[i]*(r[i+1] - r[i])/(g[i+1] - g[i])
switch = lambda s, n: expit(STEEP*(s - SMIN))*expit(STEEP*(SMAX - s))*expit(STEEP*(n - RHOMIN))

mix = 2*2.69**3/pi*np.exp(-2*2.69*r)
for it in range(100):
    vks = -Z/r + hartree(mix) + lda(mix)[1][0]
    e1, p1, n1 = level(vks, -2.6, 2.7); rho = 2*p1**2
    err = np.max(np.abs(r*(-Z/r + hartree(rho) + lda(rho)[1][0] - vks)))
    if err < 1e-9: break
    mix = 0.5*(mix + rho)
e2, p2, n2 = level(vks, -0.45, 0.4)
assert err < 1e-9 and n1 == 0 and n2 == 1
drho = rho*dx(np.log(rho + 1e-300))/r
s = np.abs(drho)/(2*k*(rho + 1e-200)**(4/3)); vW = weiz(rho); vTF = 0.5*k**2*rho**(2/3)
rho0 = at0(rho); s0 = Z/(k*rho0**(1/3)); f = switch(s, rho); vH0 = hartree(rho)[0]
m = (r > 1e-3) & (r < 3)
assert np.max(np.abs(r*(vks + vW - e1))[m]) < 2e-4 and abs(cusp(rho) - Z) < 1e-3
assert abs(at0(s) - s0) < 1e-4 and abs(at0(r*vTF)) < 1e-3

# ---- GGA kinetic potentials
def gga(name, n, dn):
    zero = np.zeros_like(n)
    e, v = libxc.eval_xc(name, np.array([n, zero, zero, dn]), spin=0, deriv=1)[:2]
    return e*n, v[0], v[1]
vG, resid = {}, {}
eta = np.exp(-(r/0.05)**2); deta = -2*r/0.05**2*eta
for name in ('GGA_K_VW', 'GGA_K_GE2', 'GGA_K_LC94', 'GGA_K_REVAPBE'):
    t, vr, vs = gga(name, rho, drho)
    v = np.where(rho > 1e-10, vr - dx(2*r**2*vs*drho)/r**3, 0.0)
    dT = integ(gga(name, rho + 1e-3*eta, drho + 1e-3*deta)[0]
               - gga(name, rho - 1e-3*eta, drho - 1e-3*deta)[0])/2e-3
    assert abs(dT/integ(v*eta) - 1) < 1e-4
    nn = np.full(2, rho0); ss = s0 + np.array([1e-4, -1e-4])
    F = gga(name, nn, 2*k*nn**(4/3)*ss)[0]/(cTF*nn**(5/3))
    resid[name] = at0(r*v)/Z; vG[name] = v
    assert abs(resid[name] - 0.3*(F[0] - F[1])/2e-4/s0) < 1e-3
assert abs(resid['GGA_K_VW'] - 1) < 1e-3 and abs(resid['GGA_K_GE2'] - 1/9) < 1e-3
assert resid['GGA_K_LC94'] < 0.2 and resid['GGA_K_REVAPBE'] < 0.2

# ---- acceptor levels
vT = vks + vTF; vN = vT + f*vW
r_hole = cross(vT, 0.01, 0.3); r_well = cross(vT, r_hole + 0.05, 2); r_bound = Z/(at0(vTF) + vH0)
assert r_hole > r_bound and np.min(f*vW) > -1e-10 and abs(at0(r*vN)) < 1e-3
pots = {'TF': vT, 'LC94': vks + vG['GGA_K_LC94'], 'revAPBEK': vks + vG['GGA_K_REVAPBE'],
        'TF, hole filled': np.where(r < r_hole, 0.0, vT), 'NDSD': vN,
        'ceiling': vT + np.where(r < 2, np.maximum(vW, 0), 0.0)}
lev = {q: level(V, -0.45, 0.4) for q, V in pots.items()}
E = {q: w[0] for q, w in lev.items()}
assert all(w[2] == 0 and e1 < w[0] < e2 for w in lev.values())
assert E['TF'] < E['NDSD'] <= E['ceiling'] < e2
assert 0 < E['TF, hole filled'] - E['TF'] < 0.25*(e2 - E['TF'])

# ---- energy slope from the functional (tolerance covers the lam^(1/3) xc tail term)
lam = 1e-7
def slope(phi, nad_tf, extra):
    dn = lam*phi**2
    dE = lam*integ(0.5*(dx(phi)/r)**2) + integ(dn*(-Z/r + hartree(rho) + 0.5*hartree(dn) + extra))
    dE += integ(lda(rho + dn)[0]*(rho + dn) - lda(rho)[0]*rho)
    if nad_tf: dE += cTF*integ((rho + dn)**(5/3) - rho**(5/3) - dn**(5/3))
    return dE/lam
sl = (slope(p2, False, 0), slope(lev['TF'][1], True, 0), slope(lev['NDSD'][1], True, f*vW))
assert max(abs(sl[0] - e2), abs(sl[1] - E['TF']), abs(sl[2] - E['NDSD'])) < 3e-4

# ---- exact nonadditive residue, illustrated for total density rho + 1e-4 phi_2s^2:
# the total's potential is vks by construction, rho_A's is -vW of a known orbital, so this
# restates the cusp condition and checks the grid; it is no independent test of the rule
exact = {}
for q in ('TF', 'NDSD'):
    nA = 1e-4*lev[q][1]**2
    assert np.min((rho + 1e-4*p2**2 - nA)[r < 30]) > 0
    exact[q] = (cusp(nA), at0(r*(-weiz(nA) - vks)))
    assert abs(exact[q][1] - (Z - exact[q][0])) < 2e-3
assert abs(exact['TF'][1]) < 2e-3 and abs(exact['NDSD'][1] - Z) < 2e-3

# ---- independent Gaussian-basis route
mol = gto.M(atom='Li 0 0 0', charge=1, verbose=0,
            basis={'Li': [[0, [0.01*2.0**j, 1.0]] for j in range(24)]})
mf = dft.RKS(mol); mf.xc = XC; mf.chkfile = None; mf.init_guess = '1e'; mf.conv_tol = 1e-10
mf.grids.atom_grid = (1200, 14); mf.grids.prune = None; mf.small_rho_cutoff = 0.0; mf.kernel()
ao = dft.numint.eval_ao(mol, mf.grids.coords, deriv=2); ph = ao @ mf.mo_coeff[:, 0]
ng = 2*ph[0]**2; ok = ng > 1e-3; safe = np.where(ok, ph[0], 1.0)
sg = 4*np.abs(safe)*np.sqrt(ph[1]**2 + ph[2]**2 + ph[3]**2)/(2*k*(2*safe**2)**(4/3))
fW = np.where(ok, switch(sg, ng)*(-0.5)*(ph[4] + ph[7] + ph[9])/safe, 0.0)
glev = lambda v: eigh(mf.get_fock() + ao[0].T @ ((mf.grids.weights*v)[:, None]*ao[0]), mf.get_ovlp())[0][0]
gT = glev(0.5*k**2*ng**(2/3)); gN = glev(0.5*k**2*ng**(2/3) + fW)
assert mf.converged and abs(mf.mo_energy[0] - e1) < 1e-4 and abs(mf.mo_energy[1] - e2) < 1e-4
assert abs(gT - E['TF']) < 1e-4 and abs(gN - E['NDSD']) < 3e-4

# ---- output
print(f"Li+ Z = {Z:.0f}, LDA {XC}; switch s {SMIN}-{SMAX}, rho_min {RHOMIN} bohr^-3, steepness {STEEP:.0f}")
out("hydrogenic s(0)", s_hyd, ""); out("hydrogenic vTF(0)/zeta^2", vtf_lib/Z**2, "Ha bohr^2")
out("rho(0)", rho0, "bohr^-3", 3); out("cusp of rho", cusp(rho), "bohr^-1"); out("s0", s0, "")
out("vTF(0)", at0(vTF), "Ha", 3); out("vH(0)", vH0, "Ha", 3); out("e1s + vTF(0)", e1 + at0(vTF), "Ha", 3)
out("residue/Z, TF", abs(at0(r*vTF))/Z, "", 3)
for q, w in resid.items(): out("residue/Z, " + q, w, "")
out("residue/Z, NDSD kinetic part", at0(r*(vTF + f*vW))/Z, "")
for q, w in exact.items():
    print(f"exact v_nad, rho_A shaped as {q} orbital: cusp {w[0]:.3f} bohr^-1, residue {w[1]:.3f} Ha bohr")
out("lower bound of hole radius", r_bound, "bohr"); out("hole radius r*", r_hole, "bohr")
out("outer well starts at", r_well, "bohr"); out("radius s = s_max", cross(s - SMAX, 0.01, 2), "bohr")
out("radius rho = rho_min", cross(rho - RHOMIN, 0.01, 2), "bohr"); out("radius vW = 0", cross(vW, 0.01, 2), "bohr")
out("node of 2s", cross(p2, 0.01, 3), "bohr")
iw = np.argmin(np.where(r > r_well, vT, 0)); print(f"outer well minimum {vT[iw]:.3f} Ha at {r[iw]:.3f} bohr")
print("r/bohr: vks, vTF, vW, vks+vTF, NDSD total (Ha)")
for q in (0.01, 0.1, 0.3, 0.6, 1.0, 2.0):
    print(f"{q}: " + ", ".join(f"{np.interp(q, r, g):.3f}" for g in (vks, vTF, vW, vT, vN)))
print(f"e1s = {e1:.4f} Ha (Gaussian {mf.mo_energy[0]:.4f}) = {e1*EV:.2f} eV")
print(f"e2s = {e2:.4f} Ha (Gaussian {mf.mo_energy[1]:.4f}) = {e2*EV:.2f} eV")
for q, w in E.items():
    print(f"level {q} = {w:.4f} Ha; below e2s by {e2 - w:.4f} Ha = {(e2 - w)*EV:.2f} eV")
print(f"Gaussian levels: TF {gT:.4f} Ha, NDSD {gN:.4f} Ha")
print(f"dE/dN at N_A = {lam:.0e}: exact Ts {sl[0]:.4f}, TF {sl[1]:.4f}, NDSD {sl[2]:.4f} Ha")
for q in ('TF, hole filled', 'NDSD', 'ceiling'):
    out("share of TF error removed, " + q, 100*(E[q] - E['TF'])/(e2 - E['TF']), "%", 1)
rs = cross(f - 0.5, 0.01, 2); out("switch edge f = 1/2", rs, "bohr")
for q, p in (('2s', p2), ('TF', lev['TF'][1]), ('NDSD', lev['NDSD'][1])):
    print(f"orbital {q}: phi(0)^2 = {at0(p**2):.4f} bohr^-3, weight inside edge = {integ(p**2*(r < rs)):.4f}")
print("success")
```

It prints:

```
Li+ Z = 3, LDA LDA_X,LDA_C_PW; switch s 0.3-0.9, rho_min 0.7 bohr^-3, steepness 500
hydrogenic s(0) = 0.3758 
hydrogenic vTF(0)/zeta^2 = 3.5414 Ha bohr^2
rho(0) = 13.434 bohr^-3
cusp of rho = 3.0000 bohr^-1
s0 = 0.4079 
vTF(0) = 27.043 Ha
vH(0) = 5.304 Ha
e1s + vTF(0) = 24.853 Ha
residue/Z, TF = 0.000 
residue/Z, GGA_K_VW = 1.0000 
residue/Z, GGA_K_GE2 = 0.1111 
residue/Z, GGA_K_LC94 = 0.1261 
residue/Z, GGA_K_REVAPBE = 0.1346 
residue/Z, NDSD kinetic part = 1.0000 
exact v_nad, rho_A shaped as TF orbital: cusp 3.000 bohr^-1, residue -0.000 Ha bohr
exact v_nad, rho_A shaped as NDSD orbital: cusp -0.000 bohr^-1, residue 3.000 Ha bohr
lower bound of hole radius = 0.0927 bohr
hole radius r* = 0.1886 bohr
outer well starts at = 0.5971 bohr
radius s = s_max = 0.4812 bohr
radius rho = rho_min = 0.5239 bohr
radius vW = 0 = 0.7440 bohr
node of 2s = 0.8188 bohr
outer well minimum -0.791 Ha at 1.197 bohr
r/bohr: vks, vTF, vW, vks+vTF, NDSD total (Ha)
0.01: -297.096, 25.983, 294.906, -271.112, 23.793
0.1: -26.924, 18.190, 24.734, -8.733, 16.000
0.3: -7.222, 8.473, 5.032, 1.252, 6.283
0.6: -2.902, 2.891, 0.712, -0.011, -0.011
1.0: -1.495, 0.751, -0.695, -0.744, -0.744
2.0: -0.607, 0.031, -1.583, -0.575, -0.575
e1s = -2.1899 Ha (Gaussian -2.1899) = -59.59 eV
e2s = -0.2399 Ha (Gaussian -0.2399) = -6.53 eV
level TF = -0.3221 Ha; below e2s by 0.0821 Ha = 2.24 eV
level LC94 = -0.3105 Ha; below e2s by 0.0705 Ha = 1.92 eV
level revAPBEK = -0.3003 Ha; below e2s by 0.0603 Ha = 1.64 eV
level TF, hole filled = -0.3202 Ha; below e2s by 0.0803 Ha = 2.18 eV
level NDSD = -0.3075 Ha; below e2s by 0.0676 Ha = 1.84 eV
level ceiling = -0.3020 Ha; below e2s by 0.0621 Ha = 1.69 eV
Gaussian levels: TF -0.3221 Ha, NDSD -0.3075 Ha
dE/dN at N_A = 1e-07: exact Ts -0.2399, TF -0.3221, NDSD -0.3075 Ha
share of TF error removed, TF, hole filled = 2.3 %
share of TF error removed, NDSD = 17.7 %
share of TF error removed, ceiling = 24.4 %
switch edge f = 1/2 = 0.4812 bohr
orbital 2s: phi(0)^2 = 0.3667 bohr^-3, weight inside edge = 0.0206
orbital TF: phi(0)^2 = 0.0244 bohr^-3, weight inside edge = 0.0057
orbital NDSD: phi(0)^2 = 0.0018 bohr^-3, weight inside edge = 0.0022
success
```
